**Tin 5s spin population from an isotropic hyperfine coupling**

The program divides the given Sn-119 coupling of trimethylstannyl, |a_iso| = 1611 G, by the given coupling of one full tin 5s electron, |A_5s| = 15670 G, and obtains a 5s spin population of 0.1028. It asserts that Biot–Savart quadrature for an s–p hybrid agrees with the contact law, and that diagonalization of the four-state spin Hamiltonian agrees with the closed line formulas. At 9.5 GHz the line spacing is 1707.4 G, so using it as the coupling would give a false population of 0.109. The radial solver is asserted against hydrogen-like energies and contact densities at Z = 50. A Dirac local-exchange tin atom then gives a 5s reference of about 13100 G, 16% below the given value and inside the asserted 25% tolerance for this approximate model. A spin-polarized, nonrelativistic tin atom with one excess 5p spin gives a false 5s population of −0.033; the program asserts that its magnitude is below the inferred population. This last number is only a rough, exchange-only estimate of a neglected atomic effect: adding local correlation about halves it. It does not include polarization of the Sn–C bonds, which can contribute with the opposite sign, so it is not a correction to the radical's population.

## Numerical verification

```python
"""Result under test: tin 5s spin population = |a_iso| / |A_5s|, near 0.10,
for trimethylstannyl with a_iso = 1611 G and A_5s = 15670 G in magnitude.
a_iso: isotropic Sn-119 coupling; A_5s: coupling of one full 5s electron.
Also tested: the contact law behind the ratio, the EPR line spacing for a
large coupling, and the atomic reference from a Dirac local-exchange atom.
P, Q: large and small radial functions; atomic units inside the atom solver.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh, block_diag
from scipy.optimize import brentq

a_iso = 1611.0           # G, magnitude, given
A_5s = 15670.0           # G, magnitude, given
g_nuc = -2.09            # Sn-119 nuclear g factor, rounded input
frequency = 9.5e9        # Hz, chosen spectrometer frequency
g_e = abs(sc.physical_constants["electron g factor"][0])
mu_B = sc.physical_constants["Bohr magneton"][0]
mu_N = sc.physical_constants["nuclear magneton"][0]
a_0 = sc.physical_constants["Bohr radius"][0]
population = a_iso / A_5s

# ---- Contact field of an s-p hybrid from its bound currents ----
s_weight = 0.10


def spin_density(points):
    radius = np.linalg.norm(points, axis=-1)
    s_orb = np.exp(-radius) / np.sqrt(np.pi)
    p_orb = points[..., 2] * np.exp(-radius) / np.sqrt(np.pi)
    return (np.sqrt(s_weight) * s_orb + np.sqrt(1 - s_weight) * p_orb)**2


node, weight = np.polynomial.legendre.leggauss(60)
rad, rad_w = 12.5 * (node + 1), 12.5 * weight
cos_t, cos_w = np.polynomial.legendre.leggauss(10)
phi = np.arange(12) * 2 * np.pi / 12
R3, C3, F3 = np.meshgrid(rad, cos_t, phi, indexing="ij")
S3 = np.sqrt(1 - C3**2)
xyz = np.stack([R3*S3*np.cos(F3), R3*S3*np.sin(F3), R3*C3], axis=-1)
volume = (rad_w * rad**2)[:, None, None] * cos_w[None, :, None] * 2*np.pi/12
step = 1e-4
gradient = np.stack([(spin_density(xyz + step*e) - spin_density(xyz - step*e))
                     / (2*step) for e in np.eye(3)], axis=-1)
field_parts = []
for direction in np.eye(3):
    current = np.cross(gradient, direction)
    integrand = np.cross(current, -xyz) @ direction / R3**3
    field_parts.append(np.sum(volume * integrand) / (4*np.pi))
contact_numeric = np.mean(field_parts)
contact_formula = 2/3 * s_weight / np.pi
assert abs(contact_numeric / contact_formula - 1) < 1e-4

# ---- EPR lines: diagonalization against the closed form ----
B0 = sc.h * frequency / (g_e * mu_B) * 1e4
sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5])
S_dot_I = sum(np.kron(m, m) for m in (sx, sy, sz))
S_z, I_z = np.kron(sz, np.eye(2)), np.kron(np.eye(2), sz)


def resonance_fields(coupling, nuclear_g):
    ratio = nuclear_g * mu_N / (g_e * mu_B)

    def gap(B, upper, lower):
        H = B*S_z + coupling*S_dot_I - ratio*B*I_z
        level = np.linalg.eigvalsh(H)
        return level[upper] - level[lower] - B0
    return np.array([brentq(gap, 100, 3*B0, args=pair, xtol=1e-9)
                     for pair in ((3, 0), (2, 1))])


lines = resonance_fields(-a_iso, 0.0)
lines_formula = np.array([2*B0*(B0 - a_iso)/(2*B0 - a_iso),
                          2*B0*(B0 + a_iso)/(2*B0 + a_iso)])
assert np.allclose(lines, lines_formula, atol=1e-5)
assert np.allclose(lines, resonance_fields(a_iso, 0.0), atol=1e-5)
spacing = lines[1] - lines[0]
assert abs(spacing - a_iso/(1 - a_iso**2/(4*B0**2))) < 1e-5
recovered = 2*B0**2/spacing * (np.sqrt(1 + spacing**2/B0**2) - 1)
assert abs(recovered - a_iso) < 1e-5
spacing_full = np.diff(resonance_fields(-a_iso, g_nuc))[0]
assert abs(spacing_full - spacing) < 0.01 * a_iso

# ---- Radial atom solver in a kinetically balanced Gaussian basis ----
Z = 50
c = 1 / sc.fine_structure
x = np.linspace(np.log(1e-7), np.log(60), 1600)
r = np.exp(x)
w = (x[1] - x[0]) * r


def make_basis(size, kappa):
    ell = kappa if kappa > 0 else -kappa - 1
    alpha = (0.02 * 2.2**np.arange(size))[:, None]
    g = r**(ell + 1) * np.exp(-alpha * r**2)
    g /= np.sqrt(np.sum(w * g**2, axis=1))[:, None]
    f = ((ell + 1 + kappa)/r - 2*alpha*r) * g
    return g, f, (g*w) @ g.T, (f*w) @ f.T


def orbitals(basis, V, count, relativistic):
    g, f, G, F = basis
    n = len(g)
    U = (g*(w*V)) @ g.T
    if not relativistic:
        energy, C = eigh(U + F/2, G)
        P = C[:, :count].T @ g
        return energy[:count], P, np.zeros_like(P)
    W = (f*(w*V)) @ f.T / (4*c**2)
    H = np.block([[U, F/2], [F/2, W - F/2]])
    energy, C = eigh(H, block_diag(G, F/(4*c**2)))
    C = C[:, n:n + count]        # states above the negative continuum
    return energy[n:n + count], C[:n].T @ g, C[n:].T @ f / (2*c)


def contact_density(P, Q, relativistic):
    if relativistic:
        return -c/np.pi * np.sum(w * P * Q / r**2, axis=-1)
    return (P[..., 0] / r[0])**2 / (4*np.pi)


def occupations(p5, relativistic):
    """Electrons per shell in one spin channel, with p5 in the 5p shell."""
    if relativistic:
        return {-1: [1]*5, 1: [1, 1, 1, p5/3], -2: [2, 2, 2, 2*p5/3],
                2: [2, 2], -3: [3, 3]}
    return {-1: [1]*5, -2: [3, 3, 3, p5], -3: [5, 5]}


def tin_atom(size, p5_channels, relativistic):
    """s-shell contact densities per spin; one channel means no polarization."""
    channels = [occupations(p, relativistic) for p in p5_channels]
    bases = {k: make_basis(size, k) for k in channels[0]}
    Z_eff = 1 + (Z - 1)/(4.5*(np.exp(r/0.95) - 1) + 1)
    potentials = [-Z_eff/r for _ in channels]
    for _ in range(300):
        densities, contacts = [], []
        for occ, V in zip(channels, potentials):
            D = np.zeros_like(r)
            for kappa, filling in occ.items():
                _, P, Q = orbitals(bases[kappa], V, len(filling), relativistic)
                D += np.array(filling) @ (P**2 + Q**2)
                if kappa == -1:
                    contacts.append(contact_density(P, Q, relativistic))
            densities.append(D)
        total = sum(densities) * 2/len(densities)
        inner = cumulative_trapezoid(total*r, x, initial=0)
        outer = cumulative_trapezoid(total, x, initial=0)
        common = -Z/r + inner/r + outer[-1] - outer
        error = 0.0
        for i, D in enumerate(densities):
            exchange = -(6*D/(4*np.pi*r**2)/np.pi)**(1/3)
            change = common + exchange - potentials[i]
            error += np.sum(w * D * np.abs(change))
            potentials[i] = potentials[i] + 0.3*change
        if error < 1e-5:
            return np.array(contacts)
    raise AssertionError("atomic self-consistency not reached")


# Hydrogen-like tests; 2 percent allows for the finite Gaussian cusp.
s_basis = make_basis(30, -1)
gamma = np.sqrt(1 - (Z/c)**2)
E_rel, P_rel, Q_rel = orbitals(s_basis, -Z/r, 1, True)
E_non, P_non, Q_non = orbitals(s_basis, -Z/r, 1, False)
assert abs(E_rel[0]/(c**2*(gamma - 1)) - 1) < 1e-4
assert abs(E_non[0]/(-Z**2/2) - 1) < 1e-4
ion_factor = contact_density(P_rel, Q_rel, True)[0] / (Z**3/np.pi)
ion_formula = 1/(gamma*(2*gamma - 1))
assert abs(ion_factor/ion_formula - 1) < 0.02
assert abs(contact_density(P_non, Q_non, False)[0]/(Z**3/np.pi) - 1) < 0.02

# ---- Tin reference, its charge dependence and spin polarization ----
gauss_per_density = 2/3*sc.mu_0*abs(g_nuc)*mu_N/a_0**3*1e4
rho_5s = tin_atom(30, [1.0], True)[0, 4]
rho_small = tin_atom(27, [1.0], True)[0, 4]
rho_cation = tin_atom(30, [0.5], True)[0, 4]
rho_nonrel = tin_atom(30, [1.0], False)[0, 4]
A_computed = gauss_per_density * rho_5s
basis_shift = gauss_per_density * (rho_5s - rho_small)
assert abs(basis_shift/A_computed) < 0.03
assert abs(A_computed/A_5s - 1) < 0.25   # local exchange is approximate
assert rho_cation > rho_5s > rho_nonrel


def polarization(size):
    up, down = tin_atom(size, [1.5, 0.5], False)
    return (up - down) / (0.5*(up[4] + down[4]))


polar = polarization(30)
polar_small = polarization(27)
polar_sum = polar.sum()
polar_shift = polar_sum - polar_small.sum()
assert abs(polar_shift) < abs(polar_sum) < population

# ---- Numbers for the text ----
g_shift = 0.015          # chosen rough size of a radical g shift


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Given Sn-119 coupling magnitude", a_iso, 0, "G")
show("Given atomic 5s reference magnitude", A_5s, 0, "G")
show("Inferred 5s spin population", population, 4)
show("Coupling converted with free-electron g",
     a_iso*1e-4*g_e*mu_B/sc.h/1e6, 0, "MHz")
show("Population if reference is 10% larger", a_iso/(1.1*A_5s), 4)
show("Population if reference is 10% smaller", a_iso/(0.9*A_5s), 4)
show("Hybrid test, s weight put in", s_weight, 4)
show("Hybrid test, s weight from Biot-Savart",
     contact_numeric/(2/3/np.pi), 4)
show("Spectrometer frequency", frequency/1e9, 1, "GHz")
show("Centre field B0 without coupling", B0, 1, "G")
show("Low-field line", lines[0], 1, "G")
show("High-field line", lines[1], 1, "G")
show("Line spacing", spacing, 1, "G")
show("Coupling recovered from spacing", recovered, 1, "G")
show("False population from raw spacing", spacing/A_5s, 4)
show("Spacing change from nuclear Zeeman term", spacing_full-spacing, 3, "G")
show("Sn-119 nuclear g factor, rounded input", g_nuc, 2)
show("Z=50 one-electron 1s enhancement, solver", ion_factor, 4)
show("Z=50 one-electron 1s enhancement, formula", ion_formula, 4)
show("Tin 5s effective contact density, Dirac", rho_5s, 2, "a0^-3")
show("Tin 5s contact density, nonrelativistic", rho_nonrel, 2, "a0^-3")
show("Tin 5s relativistic enhancement", rho_5s/rho_nonrel, 3)
show("Gauss per unit contact density", gauss_per_density, 1, "G a0^3")
show("Computed tin 5s reference", A_computed, 0, "G")
show("Its shift, 27 to 30 Gaussians", basis_shift, 0, "G")
show("Computed over given reference", A_computed/A_5s, 3)
show("Population with computed reference", a_iso/A_computed, 4)
show("Cation over neutral 5s reference", rho_cation/rho_5s, 3)
show("Population with cation-scaled reference",
     population*rho_5s/rho_cation, 4)
show("False 5s population, 1s-4s polarization", polar[:4].sum(), 5)
show("False 5s population, 5s polarization", polar[4], 5)
show("False 5s population, all s shells", polar_sum, 5)
show("Its shift, 27 to 30 Gaussians", polar_shift, 5)
show("Same polarization as a coupling size", abs(polar_sum)*A_5s, 0, "G")
show("Chosen rough g shift", g_shift, 3)
show("Ratio change if MHz and gauss are mixed", 100*g_shift/g_e, 2, "%")
print("verified")
```

Output:

```
Given Sn-119 coupling magnitude: 1611 G
Given atomic 5s reference magnitude: 15670 G
Inferred 5s spin population: 0.1028
Coupling converted with free-electron g: 4515 MHz
Population if reference is 10% larger: 0.0935
Population if reference is 10% smaller: 0.1142
Hybrid test, s weight put in: 0.1000
Hybrid test, s weight from Biot-Savart: 0.1000
Spectrometer frequency: 9.5 GHz
Centre field B0 without coupling: 3389.8 G
Low-field line: 2333.3 G
High-field line: 4040.7 G
Line spacing: 1707.4 G
Coupling recovered from spacing: 1611.0 G
False population from raw spacing: 0.1090
Spacing change from nuclear Zeeman term: 0.044 G
Sn-119 nuclear g factor, rounded input: -2.09
Z=50 one-electron 1s enhancement, solver: 1.2386
Z=50 one-electron 1s enhancement, formula: 1.2458
Tin 5s effective contact density, Dirac: 21.95 a0^-3
Tin 5s contact density, nonrelativistic: 15.60 a0^-3
Tin 5s relativistic enhancement: 1.407
Gauss per unit contact density: 596.8 G a0^3
Computed tin 5s reference: 13100 G
Its shift, 27 to 30 Gaussians: 141 G
Computed over given reference: 0.836
Population with computed reference: 0.1230
Cation over neutral 5s reference: 1.080
Population with cation-scaled reference: 0.0952
False 5s population, 1s-4s polarization: -0.00253
False 5s population, 5s polarization: -0.03026
False 5s population, all s shells: -0.03279
Its shift, 27 to 30 Gaussians: 0.00000
Same polarization as a coupling size: 514 G
Chosen rough g shift: 0.015
Ratio change if MHz and gauss are mixed: 0.75 %
verified
```
